# Shallow semicore d states and the valence top of GaN and InN

## Definitions and conventions

In GaN and InN the cation carries a full semicore d shell, Ga 3d or In 4d, below the valence band. The top of that band consists mainly of N 2p orbitals. A semilocal functional builds the exchange-correlation energy from the density and its gradient at each point. Its d eigenvalues in these crystals lie too close to the valence top, by a few eV as a rough size.

Energies are in hartree, with eV added for the main results. The removal energy $I>0$ of a shell is the cost of taking one electron out of it. An eigenvalue $\varepsilon$ that represented this process faithfully would equal $-I$, so $\varepsilon+I>0$ means that the level is too high.

Let $\varepsilon_p$ and $\varepsilon_d$ be the levels of the anion p and cation d orbitals before they couple, with $\Delta=\varepsilon_p-\varepsilon_d>0$. If the functional places the d level too high by $\delta_d$ and the p level by $\delta_v$, their separation is too small by $\delta=\delta_d-\delta_v$. A shift common to both levels leaves the repulsion between them unchanged. The p level is therefore held fixed below, and the d level is raised by $\delta$, with $0<\delta<\Delta$.

## Why the d eigenvalue is too high

Remove a charge $x$ evenly from the $m$ equivalent orbitals of a shell, and let $E(x)$ be the self-consistent energy. Because $E$ is stationary with respect to the orbitals, its first derivative comes from the occupations $f_i$ alone, with $\partial E/\partial f_i=\varepsilon_i$ (Janak's theorem). Each occupation changes at the rate $-1/m$, so

$$\frac{dE}{dx}=-\frac1m\sum_i\varepsilon_i=-\varepsilon(x),\qquad I=E(1)-E(0)=-\int_0^1\varepsilon(x)\,dx .$$

If the level falls linearly, $\varepsilon(x)=\varepsilon(0)-Ux$, the integral gives $I=-\varepsilon(0)+U/2$, and therefore

$$\varepsilon(0)+I=\frac U2,\qquad U=\frac{d^2E}{dx^2}.$$

The main positive part of $U$ is electrostatic. With frozen orbitals, a shell of charge $F-x$ has the Hartree energy $\tfrac12(F-x)^2J$, where $J>0$ is the repulsion between two unit charges spread like the shell. Its second derivative is $J$. For a hole spread over $m$ orbitals, only about $1/m$ of $J$ is the repulsion of an orbital with itself, and even Hartree-Fock keeps the rest. The self-repulsion is isolated when the hole sits in a single orbital: the Hartree curvature is then entirely that orbital's repulsion with itself. Hartree-Fock exchange cancels it exactly. Semilocal exchange cancels little of it and, as the atom below shows, gives nearly the same removal energy for the spread and the single-orbital hole. Orbital relaxation reduces $U$: the relaxed energy touches the frozen-orbital energy at $x=0$ with the same slope and cannot lie above it elsewhere, provided symmetry keeps the hole in the shell so that the relaxed state is a minimum, as in a spherical atom.

The curvature matters in a crystal even though no single site there loses a whole electron. Take $N$ identical, well-separated sites and spread one hole over all of them. The semilocal cost is

$$N\left[E(1/N)-E(0)\right]\longrightarrow E'(0)=-\varepsilon(0)\qquad(N\to\infty).$$

In the true many-electron problem, the spread hole is a superposition of states with the whole hole on one site. Each has the same energy, and distant sites do not mix them, so the cost is the removal energy of one site. The semilocal functional instead charges less than its own one-site removal energy by about $U/2$. If that one-site energy difference is reasonably accurate, the d eigenvalue is too high. A narrow semicore band is close to this limit, although the surrounding crystal screens $U$.

## The two errors in a real atom

The valence level has an error of the same kind, so a large d error alone does not settle the sign of $\delta$. A free Bi atom, with a full 5d shell below its 6p valence shell, allows the two to be compared. The calculation uses the semilocal functional PBE, the def2-TZVP basis and its scalar-relativistic effective core potential. The three 6p electrons have parallel spins. The hole is spread evenly over the minority-spin 5d orbitals or over the occupied 6p orbitals, and the atom is made self-consistent each time.

For 5d, the eigenvalue is $-0.976$ with the shell full, $-1.198$ with half an electron removed and $-1.435$ with one removed. The difference of total energies gives $I=1.200$. The error of the full-shell eigenvalue relative to this removal energy is

$$-0.976+1.200=0.224\ \text{hartree}=6.1\ \text{eV}.$$

Half the total fall of the level, $(1.435-0.976)/2=0.229$, is close to this, so the linear law describes the shell well. Removing only 0.05 electron costs 0.987 per electron, which is much nearer to $-\varepsilon(0)=0.976$ than to $I$. This is the cost of a hole shared by twenty separate atoms.

For 6p, the full-shell eigenvalue is $-0.190$ and the removal energy is 0.314. The error is 0.124 hartree, or 3.4 eV. The d error is thus larger by 0.100 hartree, or 2.7 eV.

Hartree-Fock gives a second comparison, because its exchange cancels the self-repulsion of each occupied orbital. Its 5d and 6p eigenvalues are $-1.301$ and $-0.319$, a separation of 0.982. The PBE eigenvalues are separated by 0.786, and the PBE removal energies by 0.886. Both references place the d shell deeper relative to the valence shell than the PBE eigenvalues do. Neither is exact: Hartree-Fock eigenvalues omit relaxation and correlation, and the PBE differences keep the remaining error of the functional. Spin-orbit coupling and the multiplets of the open shells are also left out. The third decimal depends on the basis: in def2-QZVP the 5d removal energy is 1.199, the 5d error 0.223 and the difference of the two errors 0.099. Putting the whole hole in one orbital changes the PBE removal energies by less than 0.002. In Hartree-Fock the choice matters: $\varepsilon+I$ for 5d is $-0.13$ with the hole in one orbital, from relaxation alone, and $+0.15$ with the hole spread over five.

The atom shows the mechanism but gives neither the size nor the sign of $\delta$ for a nitride. There the p states belong to another element, nitrogen, whose own error can be as large as that of the d shell, and the crystal screens both holes. That $\delta$ is positive in GaN and InN is taken from the observed position of their d levels.

## Which orbitals couple at the zone centre

In the zincblende form of these crystals the valence top lies at $\Gamma$, where all cells are in phase. The coupling of two orbitals is then a plain sum over the four bonds from a cation to its neighbours,

$$\mathbf n=\tfrac1{\sqrt3}(1,1,1),\ \tfrac1{\sqrt3}(1,-1,-1),\ \tfrac1{\sqrt3}(-1,1,-1),\ \tfrac1{\sqrt3}(-1,-1,1).$$

These satisfy $\sum\mathbf n=0$, $n_i^2=1/3$ and $n_yn_z=n_x/\sqrt3$, with the cyclic relations. The model keeps s and d orbitals on the cation and s and p orbitals on the anion. They are orthogonal, couple between nearest neighbours and have no spin-orbit coupling.

Write the angular part of a d orbital as $\mathbf r\cdot M\mathbf r/r^2$, with $M$ symmetric and traceless, scaled so that the orbital $(3z^2-r^2)/(2r^2)$ equals 1 on its axis. Along a bond, its σ component is $\mathbf n\cdot M\mathbf n$. Its π component along a unit vector $\mathbf e\perp\mathbf n$ is $(2/\sqrt3)\,\mathbf n\cdot M\mathbf e$. A p orbital along axis $a$ has the components $n_a$ and $e_a$. Multiplying matching components and using $\sum_{\mathbf e}e_ae_b=\delta_{ab}-n_an_b$ gives the coupling through one bond:

$$C_a=n_a(\mathbf n\cdot M\mathbf n)V_{pd\sigma}+\frac2{\sqrt3}\left[(M\mathbf n)_a-n_a(\mathbf n\cdot M\mathbf n)\right]V_{pd\pi}.$$

For $d_{yz}$ the angular function is $\sqrt3\,yz/r^2$, so $\mathbf n\cdot M\mathbf n=\sqrt3\,n_yn_z=n_x$ and $M\mathbf n=\tfrac{\sqrt3}2(0,n_z,n_y)$. With $p_x$, each bond gives $n_x^2(V_{pd\sigma}-2V_{pd\pi}/\sqrt3)$. Since $n_x^2=1/3$, the four bonds add up to

$$V=\frac43V_{pd\sigma}-\frac8{3\sqrt3}V_{pd\pi}.$$

With $p_y$ or $p_z$, every term is proportional to a single component of $\mathbf n$, and the sum vanishes. By cyclic symmetry, each p orbital meets one partner among $d_{yz}$, $d_{zx}$ and $d_{xy}$, with the same $V$.

For the other two d orbitals $M$ is diagonal and traceless, so $\mathbf n\cdot M\mathbf n=\tfrac13\operatorname{tr}M=0$. What remains of $C_a$ is linear in $\mathbf n$ and sums to zero. These orbitals stay at $\varepsilon_d$.

The s-d coupling is proportional to $\mathbf n\cdot M\mathbf n$, and the coupling of the cation s to an anion p orbital is proportional to $n_a$. Both sums vanish. The lowest conduction level, the antibonding combination of cation s and anion s, therefore does not depend on $\varepsilon_d$ here.

## Repulsion of two levels

Each p-d pair obeys $(E-\varepsilon_p)(E-\varepsilon_d)=V^2$. Put $y=E-\varepsilon_p$, so that $E-\varepsilon_d=y+\Delta$ and $y^2+\Delta y-V^2=0$. With $S=\sqrt{\Delta^2+4V^2}$, the solutions are

$$E_+=\varepsilon_p+R,\qquad E_-=\varepsilon_d-R,\qquad R(\Delta)=\frac{S-\Delta}2.$$

The upper level is the valence top. It is an antibonding p-d state, pushed up by $R$.

The response to a small d shift follows from $d\Delta/d\varepsilon_d=-1$:

$$\frac{dE_+}{d\varepsilon_d}=\frac12\left(1-\frac\Delta S\right)=\frac RS .$$

This slope is the d weight $w_d$ of the valence top. The eigenvector has $c_d/c_p=V/(\Delta+R)$, and the quadratic equation gives $V^2=R(\Delta+R)$. Hence

$$w_d=\frac{V^2}{V^2+(\Delta+R)^2}=\frac R{R+\Delta+R}=\frac RS .$$

The valence top follows the d level in proportion to the d character it contains. For a finite shift,

$$\delta E_v=R(\Delta-\delta)-R(\Delta)=\int_0^\delta w_d(\Delta-u)\,du>0 .$$

As the d level approaches, $w_d$ grows, so the rise increases faster than in proportion to $\delta$.

For $V\ll\Delta-\delta$, expanding the root gives $R\approx V^2/\Delta$ and

$$\delta E_v\approx V^2\left(\frac1{\Delta-\delta}-\frac1\Delta\right)=\frac{V^2\delta}{\Delta(\Delta-\delta)} .$$

In the opposite limit, $V\gg\Delta$, one has $R\approx V-\Delta/2$ and $\delta E_v\approx\delta/2$: the state is then shared equally. Since $w_d<1/2$ while the d level stays below the p level, the rise is always less than half the d shift in this model.

## A worked case

Take round parameters, not fitted to either nitride: $\varepsilon_p=0$, $\varepsilon_d=-0.60$, $\delta=0.10$, $V_{pd\sigma}=0.06$ and $V_{pd\pi}=-0.03$. Then

$$V=0.0800+0.0462=0.1262 .$$

With the d level at its deep position, $S=\sqrt{0.60^2+4(0.1262)^2}=0.6509$ and $R=0.0255$. After the shift, $\Delta-\delta=0.50$, $S=0.5601$ and $R=0.0300$. Before rounding, the difference is

$$\delta E_v=0.0046\ \text{hartree}=0.125\ \text{eV}.$$

The d level moves by 2.72 eV, and the valence top follows by 4.6% of that. This fraction lies between the d weights before and after the shift, 3.9% and 5.4%, as the integral requires. The weak-coupling formula gives 0.0053, about 16% more than the two-level result, because $V$ is not very small compared with $\Delta-\delta$.

For the conduction level, take a cation s level of 0.05, an anion s level of $-0.50$ and a coupling of $-0.06$ per bond, or $-0.24$ in total. The antibonding level is

$$E_c=\frac{0.05-0.50}2+\sqrt{0.275^2+0.24^2}=0.140$$

for either d position. The gap $E_c-E_+$ therefore falls from 3.12 to 2.99 eV, entirely through the valence top.

Shifts of 0.05, 0.10 and 0.15 raise the top by 0.0021, 0.0046 and 0.0075. Each further step of 0.05 adds more than the one before, as the growing d weight implies.

## What the model does and does not explain

The model isolates one contribution to the gap error: misplaced d states strengthen the p-d repulsion and push up the valence top. In this example a d error of almost 3 eV costs the gap about a tenth of an eV. Moving the d level back would undo that part and leave any error in the p and s levels themselves. A given rise is a larger fraction of a small gap, such as that of InN, than of a wide one, such as that of GaN.

The couplings and the other bare levels were held fixed. In a self-consistent crystal, a change in the d shell also alters the density, and with it those quantities. Cation p orbitals, left out here, lie above the valence top and would push it down. In the wurtzite form the lower symmetry allows some coupling between the conduction level and d orbitals, so its independence of $\varepsilon_d$ becomes approximate. Between nearest neighbours this coupling still vanishes for ideal tetrahedra and enters only through their small distortion.
